Cold silicon trench, SiF4 on the walls: which wafer temperatures work?

The etch product SiF4 sits over a cold wafer at a partial pressure p = 1 Pa. I want an anisotropy A of at least 0.99 without a thick SiF4 condensate.

Conventions: A = 1 − R_lat/R_vert, with R_lat the etch rate of a side wall and R_vert that of the trench floor. T is the wafer temperature, k is Boltzmann's constant, and energies are per molecule or per reaction event.

Premises of my model:
• Bare silicon etches spontaneously at R_sp = R0 exp(−Ea/kT).
• Ions fall straight down. They add a temperature-independent rate R_ion on the floor, keep the floor free of SiF4, and miss the walls.
• SiF4 near the wafer is an ideal gas at temperature T.
• Its saturation pressure is p_sat = p0 exp(−ΔH/kT), with constant ΔH.

Assumed parameters: R0 = 10000 nm/s, Ea = 0.1 eV, R_ion = 4 nm/s, ΔH = 0.26 eV, p0 = 2 × 10¹² Pa. The temperatures below belong to this model.

1. First attempt (WRONG, kept for the record)

I reason that cold freezes out the spontaneous reaction, and that this is what protects the walls. So I put R_lat = R_sp and R_vert = R_sp + R_ion:

1 − A = R_sp/(R_sp + R_ion).

Solving for the rate gives R_sp = R_ion (1 − A)/A. The walls are then straight enough if

T ≤ Ea / (k ln[R0 A/((1 − A) R_ion)]) = 93.4 K.

For the cold end I require p < p_sat, which gives

T > ΔH / (k ln(p0/p)) = 107 K.

The upper limit lies below the lower one. Wrong conclusion: the window is empty, and no wafer temperature gives the wanted trench without condensation.

2. The symptom

Take a made-up test trench, etched at 150 K under the same conditions. It is 5000 nm deep, with an undercut of 11 nm per side just below the mask. The wall there has been exposed from the start, so at constant rates undercut/depth = R_lat/R_vert = 1 − A. The reading is A = 0.9978, above my target, at a temperature my first attempt forbids.

The first attempt forecasts 1 − A = 0.522 at this temperature, hence an undercut of 2610 nm. That is far too much to blame on the ruler.

There is a second clue on paper: the upper limit does not contain p. In the first attempt, SiF4 can spoil the etch by condensing but can never shield a wall.

3. The faulty line

It is "R_lat = R_sp". That holds for a bare wall. I credited Arrhenius freezing alone and left out the SiF4 physisorbed on the wall. The condensation limit does not use this line, so it stands.

4. Mended derivation

Let θ be the fraction of wall sites covered by SiF4. Further premises: above the condensation limit there is at most one layer, covered sites do not etch, and adsorbed molecules do not interact.

Step 1, arrival. Averaging the normal velocity over the Maxwell distribution gives the flux on the wall,

G = p/√(2π m k T), with m = 104 amu for SiF4.

Step 2, coverage. A molecule sticks with probability s on an empty site and stays for a mean time τ0 exp(E_ads/kT). With n_s sites per area, the steady state is

s G (1 − θ) = n_s θ / (τ0 exp(E_ads/kT)),

so that

θ/(1 − θ) = K, with K = s G τ0 exp(E_ads/kT)/n_s.

I assume s = 1, τ0 = 10⁻¹³ s, n_s = 5 × 10¹⁴ cm⁻² and E_ads = 0.35 eV. This E_ads exceeds ΔH: the first layer is bound more strongly than the thick condensate.

Step 3, anisotropy. Only the uncovered part of the wall etches, so R_lat = (1 − θ) R_sp. The floor is bare, so R_vert is unchanged:

1 − A = (1 − θ) R_sp/(R_sp + R_ion).

Step 4, upper limit. From here on A is the target value. Requiring the right-hand side to be at most 1 − A and collecting R_sp gives

R_sp (A − θ) ≤ (1 − A) R_ion.

If θ ≥ A, this holds for every R_sp, and no freezing is needed. If θ < A and the logarithm below is positive, it becomes

T ≤ Ea / (k ln[R0 (A − θ)/((1 − A) R_ion)]).

The repair replaces A by A − θ in the numerator. Since θ depends on T, I solve the equality numerically and find

T_top = 158 K, where θ = 0.984.

There is one crossing. As T rises, K falls, so 1 − θ grows; R_sp/(R_sp + R_ion) grows too. Their product therefore rises steadily with T, and every colder wafer meets the target as well.

Mended answer: the window runs from 107 K to 158 K.

5. Back to the test trench

At 150 K I get K = 242 and θ = 0.9959. The coverage alone already exceeds the target A. The forecast undercut is 10.7 nm, against the reading of 11 nm.

Would an Arrhenius plot of the wall rate have warned me? Its local slope defines an apparent energy

E_app = k T² d(ln R_lat)/dT = Ea + θ (E_ads + kT/2).

The kT/2 comes from the factor 1/√T in G. At the test temperature E_app = 0.455 eV, against Ea = 0.1 eV. So a steep slope is no proof of a frozen reaction: most of this one comes from SiF4 leaving the wall as it warms. Reading E_app as Ea would repeat the slip.

6. Size of the error

• Upper limit: 93.4 K instead of 158 K, too low by 64.5 K.
• Window: empty instead of 51.4 K wide.
• Undercut at the test temperature: too large by the factor 1/(1 − θ) = 1 + K = 243.

Who does the work at the warm edge? At T_top a bare wall would give A = 0.383. SiF4 coverage supplies the remaining 0.607, which is more than half of the total. At the condensation limit a bare wall would reach A = 0.956, which still misses the target.

For my next calculation: write down what covers each surface before assigning it a rate. Here the same SiF4 sets the cold limit as a thick condensate and raises the warm limit as a single layer.